\section*{Device-to-device scatter of $1/f$ noise}

Two transistors of the same design can hold different numbers of oxide traps, with different time constants and step heights. Their low-frequency noise then differs as well. For traps scattered at random, with a uniform mean density on a logarithmic time axis, the relative variance of the noise power between devices is
\begin{equation}
v\equiv\frac{\mathrm{Var}\,S}{(\mathrm{E}\,S)^2}=\frac{2}{\pi^2 n}\,\frac{\langle a^2\rangle}{\langle a\rangle^2}.
\label{eq:main}
\end{equation}
Here $n$ is the mean number of traps per unit of $\ln\tau$ in one device, and $a$ measures the strength of a trap. The result is derived twice below and then applied to a model of stacked silicon nanosheet transistors with one trap per decade of $\tau$.

\subsection*{Model and conventions}

Trap $i$ captures and emits a single carrier with mean times $\tau_{c,i}$ and $\tau_{e,i}$. Its relaxation time $\tau_i$ obeys $1/\tau_i=1/\tau_{c,i}+1/\tau_{e,i}$. Each switching event shifts the gate-referred voltage by $\delta_i$. If the trap is filled for a fraction $p_i$ of the time, the autocovariance of its signal is $p_i(1-p_i)\delta_i^2e^{-|t|/\tau_i}$. Spectra are one-sided densities per hertz, so they equal four times the cosine integral of the autocovariance over $t>0$:
\begin{equation}
S_i(\omega)=\frac{a_i\tau_i}{1+\omega^2\tau_i^2},\qquad a_i=4p_i(1-p_i)\delta_i^2,\qquad \omega=2\pi f>0.
\label{eq:single}
\end{equation}

The traps switch independently and their voltage shifts add, so the device spectrum is $S=\sum_i S_i$. It denotes the spectrum after averaging over switching histories. The scatter studied here is therefore that of the trap population, without the statistical error of a finite record.

Three premises describe the population:
\begin{itemize}
\item The traps form a Poisson process on the axis $\ln\tau$, with constant mean density $n$.
\item The strengths $a_i$ are drawn independently from one distribution, which does not depend on $\tau$.
\item The moment $\langle a^2\rangle$ is finite, and $\langle a\rangle>0$.
\end{itemize}
Angle brackets are averages over that distribution. $\mathrm{E}$ and $\mathrm{Var}$ are the mean and the variance over devices.

\subsection*{First derivation: adding up cells of the time axis}

Divide a finite stretch of the $\ln\tau$ axis into cells of width $\Delta$. Let $Y_j$ be the noise contributed by the traps in cell $j$, and write
\begin{equation}
h_j=\frac{\tau_j}{1+\omega^2\tau_j^2}.
\end{equation}
A cell holds one trap with probability $n\Delta+O(\Delta^2)$, and two or more with probability $O(\Delta^2)$. Therefore
\begin{equation}
\mathrm{E}\,Y_j=n\Delta\langle a\rangle h_j+O(\Delta^2),\qquad
\mathrm{E}\,Y_j^2=n\Delta\langle a^2\rangle h_j^2+O(\Delta^2).
\end{equation}
The square of the mean is itself $O(\Delta^2)$. The variance of a cell thus agrees with its mean square to first order:
\begin{equation}
\mathrm{Var}\,Y_j=n\Delta\langle a^2\rangle h_j^2+O(\Delta^2).
\end{equation}

Different cells are independent, so their variances add, as do their means. The number of cells grows as $1/\Delta$, and the summed corrections vanish as $\Delta\to0$. The sums become integrals. Extending the stretch to the whole axis and using $d\ln\tau=d\tau/\tau$ gives
\begin{equation}
\mathrm{E}\,S=n\langle a\rangle\int_0^\infty\frac{d\tau}{1+\omega^2\tau^2},\qquad
\mathrm{Var}\,S=n\langle a^2\rangle\int_0^\infty\frac{\tau\,d\tau}{(1+\omega^2\tau^2)^2}.
\end{equation}

Substitute $\omega\tau=\tan\theta$. The first integral becomes
\begin{equation}
\frac1\omega\int_0^{\pi/2}d\theta=\frac{\pi}{2\omega},
\end{equation}
and the second becomes
\begin{equation}
\frac1{\omega^2}\int_0^{\pi/2}\sin\theta\cos\theta\,d\theta=\frac1{2\omega^2}.
\end{equation}
Hence
\begin{equation}
\mathrm{E}\,S=\frac{\pi n\langle a\rangle}{2\omega}=\frac{n\langle a\rangle}{4f},\qquad
\mathrm{Var}\,S=\frac{n\langle a^2\rangle}{2\omega^2}.
\label{eq:moments}
\end{equation}
The mean spectrum is proportional to $1/f$. Dividing the variance by the squared mean cancels $\omega^2$ and leaves Eq.~(\ref{eq:main}).

\subsection*{Second derivation: the transform of the whole distribution}

This route starts from the total number of traps and finds the Laplace transform of the distribution of $S$. Set $y=\ln(\omega\tau)$. The single-trap spectrum is then a symmetric pulse,
\begin{equation}
S_i=\frac{a_i}{2\omega}\,\mathrm{sech}\,y_i,
\end{equation}
because $x/(1+x^2)=1/(x+1/x)$ with $x=e^y$.

Take first a window $-\Lambda/2<y<\Lambda/2$. The number $N$ of traps in it has a Poisson distribution with mean $n\Lambda$. For given $N$, the positions $y_i$ are independent and uniformly distributed. For $s\ge0$ the transform at fixed $N$ is therefore a product of $N$ equal factors, $\mathrm{E}[e^{-sS}|N]=q(s)^N$, with
\begin{equation}
q(s)=\frac1\Lambda\int_{-\Lambda/2}^{\Lambda/2}
\left\langle\exp\left(-\frac{sa}{2\omega}\,\mathrm{sech}\,y\right)\right\rangle dy.
\end{equation}
The Poisson average of $q^N$ is $\exp[n\Lambda(q-1)]$. Taking the logarithm and letting $\Lambda\to\infty$,
\begin{equation}
K(s)=\ln\mathrm{E}\,e^{-sS}=n\int_{-\infty}^{\infty}
\left\langle\exp\left(-\frac{sa}{2\omega}\,\mathrm{sech}\,y\right)-1\right\rangle dy.
\label{eq:K}
\end{equation}

The mean is $-K'(0)$ and the variance is $K''(0)$, with derivatives taken from the side $s>0$. More generally, the cumulant of order $k$ is $(-1)^kK^{(k)}(0)$. If $\langle a^k\rangle$ is finite,
\begin{equation}
\kappa_k=\frac{n\langle a^k\rangle}{(2\omega)^k}\,J_k,\qquad
J_k=\int_{-\infty}^{\infty}\mathrm{sech}^k y\,dy.
\label{eq:cumulants}
\end{equation}
An antiderivative of $\mathrm{sech}\,y$ is $2\arctan[\tanh(y/2)]$, so $J_1=\pi$. An antiderivative of $\mathrm{sech}^2y$ is $\tanh y$, so $J_2=2$. These values give
\begin{equation}
\kappa_1=\frac{\pi n\langle a\rangle}{2\omega},\qquad
\kappa_2=\frac{n\langle a^2\rangle}{2\omega^2},
\end{equation}
and $\kappa_2/\kappa_1^2$ is again Eq.~(\ref{eq:main}).

The transform also yields the asymmetry of the distribution. Integrating the derivative of $\mathrm{sech}\,y\,\tanh y$ over the axis gives $0=-J_1+2J_3$, hence $J_3=\pi/2$. For finite $\langle a^3\rangle$ the skewness is
\begin{equation}
\gamma=\frac{\kappa_3}{\kappa_2^{3/2}}=\frac{\pi}{4\sqrt{2n}}\,
\frac{\langle a^3\rangle}{\langle a^2\rangle^{3/2}}.
\label{eq:skew}
\end{equation}
It is positive.

\subsection*{What each route assumes}

Both routes use additive single-trap spectra, a constant density $n$ on the $\ln\tau$ axis, and strengths independent of $\tau$ with finite $\langle a^2\rangle$. They differ in how they use the randomness of the traps.

The first route needs statements about small cells: double occupation is of second order, and contributions of different cells are uncorrelated. It uses no distribution for the total count and gives the first two moments.

The second route needs the Poisson distribution of the total count, together with independent, uniform positions at fixed count. In return it gives the full transform and every cumulant for which the corresponding moment of $a$ exists.

The Poisson count matters. Suppose instead that every device held the same number $N=n\Lambda$ of traps in the window, still placed independently. The variance would then be $N$ times the variance of one contribution, so that
\begin{equation}
\left.\frac{\mathrm{Var}\,S}{(\mathrm{E}\,S)^2}\right|_{N}=v_\Lambda-\frac1N,
\label{eq:fixed}
\end{equation}
where $v_\Lambda$ is the Poisson result for the same window. The fluctuation of the count contributes exactly the difference $1/N$.

\subsection*{Finite range of time constants}

If the traps fill the range $\tau_1<\tau<\tau_2$, the integrals of the first route stop at $x_1=\omega\tau_1$ and $x_2=\omega\tau_2$. The relative variance becomes
\begin{equation}
v_\Lambda=\frac{\langle a^2\rangle}{2n\langle a\rangle^2}\,
\frac{(1+x_1^2)^{-1}-(1+x_2^2)^{-1}}{(\arctan x_2-\arctan x_1)^2}.
\label{eq:window}
\end{equation}
For $x_1\to0$ and $x_2\to\infty$ this returns Eq.~(\ref{eq:main}). At a corner of the range, with $x_1=1$ and $x_2\to\infty$, or with $x_1\to0$ and $x_2=1$, the relative variance is twice the value of Eq.~(\ref{eq:main}).

\subsection*{Why the scatter falls as the inverse gate area}

Let $D$ be the mean number of traps per unit gate area and per unit of $\ln\tau$, and let $A$ be the total gated area of the device. Then $n=DA$. Let the step heights scale as $\delta_i=b_i/A$, with a distribution of $b_i$ and of $p_i$ that does not depend on $A$. Both $\langle a^2\rangle$ and $\langle a\rangle^2$ are then proportional to $A^{-4}$, and their ratio is independent of area. At fixed $D$,
\begin{equation}
v=\frac{2}{\pi^2DA}\,\frac{\langle a^2\rangle}{\langle a\rangle^2}\propto\frac1A.
\label{eq:area}
\end{equation}
The mean noise, proportional to $n\langle a\rangle$, also falls as $1/A$. The relative standard deviation $\sqrt v$ falls as $A^{-1/2}$.

For sheets gated on all sides, with width $W$, thickness $t_s$ and gate length $L$, a stack of $m$ sheets has $A=2m(W+t_s)L$. Under the same premises, going from three sheets to four multiplies $v$ by $3/4$.

\subsection*{Worked example: a nanosheet stack}

Consider a model stack of 3 sheets with $W=30$ nm, $t_s=5$ nm and $L=15$ nm, all assumed. Its gated area is 3150 nm$^2$. The whole stack holds on average 1 trap per decade of $\tau$, so
\begin{equation}
n=\frac{1}{\ln10}=0.434.
\end{equation}
This corresponds to 317 traps per square micrometre and decade. A given decade contains no trap at all in a fraction $e^{-1}=0.368$ of the devices.

Let every trap be half filled, $p_i=1/2$, which is a further assumption of the model. Then $a_i=\delta_i^2$. Two distributions of step height are compared. In the first, all steps are equal, and $\langle a^2\rangle/\langle a\rangle^2=1$. In the second, the steps are exponentially distributed with mean $\eta$. Since $\langle\delta^k\rangle=k!\,\eta^k$, the ratio is then $4!/(2!)^2=6$.

To estimate the mean noise from $M$ independent devices with relative standard error $\epsilon$, one needs $M=v/\epsilon^2$, rounded up. The last row of the table uses $\epsilon=0.1$.

\begin{center}
\begin{tabular}{lcc}
\hline
Quantity & Equal steps & Exponential steps\\
\hline
Relative variance $v$ & 0.467 & 2.80\\
Relative standard deviation $\sqrt v$ & 0.683 & 1.67\\
Skewness $\gamma$ & 0.843 & 5.16\\
$v/\epsilon^2$ & 46.7 & 280\\
\hline
\end{tabular}
\end{center}

For exponential steps the standard deviation exceeds the mean. A band of one standard deviation on either side of the mean would reach negative noise power, which Eq.~(\ref{eq:single}) excludes. The lower limit of such a band therefore excludes no device here.

With an assumed mean step $\eta=5$ mV, Eq.~(\ref{eq:moments}) gives a mean noise at $f=10$ Hz of 0.543 mV$^2$/Hz for exponential steps. The value of $\eta$ sets this mean, but it cancels from $v$.

Suppose the relative standard deviation is to be 0.2 for exponential steps. By Eq.~(\ref{eq:area}) the area must grow by the factor 70.0, to 0.220 square micrometres.

Finally, let the traps fill an assumed range from 0.01 ms to 100 s. At the same frequency, Eq.~(\ref{eq:window}) exceeds Eq.~(\ref{eq:main}) by 0.10\,\%. The mean count in this range is 7. If each device held exactly that number, Eq.~(\ref{eq:fixed}) would lower the relative variance for equal steps from 0.467 to 0.324.

\subsection*{Does averaging over frequency remove the scatter?}

Normalise each spectrum by its device mean, $X(\omega)=S(\omega)/\mathrm{E}\,S(\omega)$. At two frequencies with $u=\ln(\omega_2/\omega_1)>0$, the same traps contribute to both values. The cell argument, applied to the product of contributions, gives the correlation coefficient
\begin{equation}
\rho(u)=\frac12\int_{-\infty}^{\infty}\mathrm{sech}\,y\;\mathrm{sech}(y+u)\,dy=\frac{u}{\sinh u}.
\label{eq:rho}
\end{equation}
The last step uses $\mathrm{sech}\,y\,\mathrm{sech}(y+u)=[\tanh(y+u)-\tanh y]/\sinh u$, where the integral of the bracket is $2u$. Frequencies one decade apart have $\rho=0.465$.

Now average $X$ uniformly in $\ln\omega$ over a band of logarithmic width $B$. The variance of this average is
\begin{equation}
v_B=\frac{2v}{B^2}\int_0^B(B-u)\,\frac{u}{\sinh u}\,du.
\label{eq:band}
\end{equation}
For 3 decades, $v_B/v=0.539$, so more than half of the variance remains. As $B$ grows, $Bv_B$ tends to $2v\int_0^\infty(u/\sinh u)\,du=\pi^2v/2$, and hence
\begin{equation}
v_B\to\frac{1}{nB}\,\frac{\langle a^2\rangle}{\langle a\rangle^2}.
\end{equation}
The denominator $nB$ is the mean number of traps in a range of $\ln\tau$ as wide as the band. A wider band averages over more traps, just as a larger gate area does.